**Relaxation of dissociative adsorption: numerical tests and a hydrogen-on-nickel example**

For coverage \(x\) obeying \(dx/dt=a(1-x)^2-dx^2\), with adsorption rate \(a\) and desorption rate \(d\) counted as change of coverage, small deviations from equilibrium decay at \(k=2\sqrt{ad}\). The program asserts this rate and the full nonlinear solution against direct numerical integration for five pairs of rates, and checks the expansion about equilibrium symbolically. It diagonalizes master equations to assert that the slowest rate of a well-mixed surface approaches \(k\) as the surface grows, and that a ring of eight sites approaches its well-mixed limit when hopping is fast. It also asserts the corrections for repulsion between atoms and for pressure feedback. With rough parameters for hydrogen on nickel (111) at 360 K and \(2\times10^{-6}\) Torr, the output gives \(k=0.742\) 1/s and a relaxation time of 1.35 s. An assumed repulsion of 0.05 eV raises the rate by 16%. Pressure feedback barely affects a 1 cm² sample but slows a 300 mm wafer about tenfold for the stated pump and chamber.

## Check in Python

```python
"""
Result under test: for dx/dt = a(1-x)^2 - d x^2 (x = coverage, a = adsorption
rate, d = desorption rate, both in 1/s and counted as change of coverage),
small deviations from equilibrium decay exponentially at k = 2 sqrt(a d).
Also tested: the full nonlinear solution, the role of random mixing, and the
corrections for adatom repulsion and for pressure feedback.
Example: hydrogen on nickel (111), with rough typical parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def integrate(net_rate, x_start, times):
    """Coverage at the given times by direct numerical integration."""
    sol = solve_ivp(lambda t, x: net_rate(x), (0.0, times[-1]), [x_start],
                    t_eval=times, method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0]


def measured_rate(net_rate, span):
    """Equilibrium and decay rate of a tiny deviation, found numerically."""
    x_eq = brentq(net_rate, 0.0, 1.0, xtol=1e-15, rtol=1e-14)
    start = 1e-4 * x_eq * (1 - x_eq)
    end = integrate(net_rate, x_eq + start, [span])[0] - x_eq
    return x_eq, np.log(start / end) / span


def pair_kinetics(a, d):
    return lambda x: a * (1 - x)**2 - d * x**2


def equilibrium(a, d):
    return np.sqrt(a) / (np.sqrt(a) + np.sqrt(d))


def deviation(a, d, u0, t):
    """Derived closed form of the deviation from equilibrium."""
    k = 2 * np.sqrt(a * d)
    decay = np.exp(-k * t)
    return u0 * decay / (1 - (a - d) * u0 / k * (1 - decay))


# ---- symbolic expansion about equilibrium
root_a, root_d, u = sp.symbols("root_a root_d u", positive=True)
x_sym = root_a / (root_a + root_d) + u
expansion = sp.expand(sp.simplify(root_a**2 * (1 - x_sym)**2
                                  - root_d**2 * x_sym**2))
wanted = [0, -2 * root_a * root_d, root_a**2 - root_d**2]
for power, coefficient in enumerate(wanted):
    assert sp.simplify(expansion.coeff(u, power) - coefficient) == 0

# ---- decay rate and full solution against direct integration
for a, d in [(0.02, 2.0), (0.5, 2.0), (1.0, 1.0), (3.0, 0.3), (5.0, 0.05)]:
    k = 2 * np.sqrt(a * d)
    x_eq, rate = measured_rate(pair_kinetics(a, d), 1 / (a + d))
    assert abs(x_eq - equilibrium(a, d)) < 1e-10
    # the tiny start deviation leaves a nonlinear error below 1e-3
    assert abs(rate / k - 1) < 1e-3
    assert rate <= (a + d) * (1 + 1e-3)
    times = np.linspace(0.1, 4.0, 9) / k
    for x0 in (0.0, 0.3, 1.0):
        numeric = integrate(pair_kinetics(a, d), x0, times)
        closed = x_eq + deviation(a, d, x0 - x_eq, times)
        assert np.max(np.abs(numeric - closed)) < 1e-8
        denominator = 1 - (a - d) * (x0 - x_eq) / k * (1 - np.exp(-k * times))
        assert np.min(denominator) > 0.5
    clean = integrate(pair_kinetics(a, d), 0.0, times)
    ratio = np.sqrt(a / d) * np.tanh(np.sqrt(a * d) * times)
    assert np.max(np.abs(clean / (1 - clean) / ratio - 1)) < 1e-6

# without desorption the approach to full coverage is algebraic
times = np.array([1.0, 10.0, 100.0])
vacant = 1 - integrate(pair_kinetics(2.0, 0.0), 0.0, times)
assert np.max(np.abs(vacant * (1 + 2.0 * times) - 1)) < 1e-6


# ---- master equations: well-mixed surface and ring of sites
def mixed_gap(a, d, sites, parity=0):
    """Slowest nonzero rate when every pair of sites is equally likely."""
    n = np.arange(parity, sites + 1, 2).astype(float)
    up = a / 2 * (sites - n) * (sites - n - 1) / (sites - 1)
    down = d / 2 * n * (n - 1) / (sites - 1)
    levels = eigh_tridiagonal(up + down, -np.sqrt(up[:-1] * down[1:]),
                              eigvals_only=True)
    return np.sort(levels)[1]


def ring_levels(a, d, sites, hop):
    """All relaxation rates of a ring with neighbour pair events and hops."""
    size = 2**sites
    generator = np.zeros((size, size))
    for state in range(size):
        for i in range(sites):
            j = (i + 1) % sites
            left, right = (state >> i) & 1, (state >> j) & 1
            rate = hop if left != right else (d / 2 if left else a / 2)
            new = state ^ (1 << i) ^ (1 << j)
            generator[new, state] += rate
            generator[state, state] -= rate
    filled = np.array([bin(s).count("1") for s in range(size)])
    root_weight = (a / d)**(filled / 4)
    symmetric = generator * root_weight[None, :] / root_weight[:, None]
    assert np.allclose(symmetric, symmetric.T, atol=1e-9)
    return np.sort(-np.linalg.eigvalsh(symmetric))


a_test, d_test = 2.0, 0.5
k_test = 2 * np.sqrt(a_test * d_test)
gap_400 = mixed_gap(a_test, d_test, 400)
gap_800 = mixed_gap(a_test, d_test, 800)
assert abs(gap_800 / k_test - 1) < 5 / 800      # finite-size error, order 1/N
assert abs(gap_800 - k_test) < 0.7 * abs(gap_400 - k_test)

ring_size = 8
ring_limit = min(mixed_gap(a_test, d_test, ring_size, p) for p in (0, 1))
ring_ratio = {}
for hop in (1.0, 1e3, 1e4):
    levels = ring_levels(a_test, d_test, ring_size, hop)
    assert np.sum(np.abs(levels) < 1e-7) == 2   # even and odd atom numbers
    ring_ratio[hop] = levels[2] / ring_limit
assert abs(ring_ratio[1e4] - 1) < 1e-2
assert abs(ring_ratio[1e4] - 1) < 0.2 * abs(ring_ratio[1e3] - 1)
frozen = ring_levels(a_test, d_test, ring_size, 0.0)
frozen_sets = int(np.sum(np.abs(frozen) < 1e-9))
assert frozen_sets > 2

# ---- example: hydrogen on nickel (111), rough typical inputs
temperature = 360.0                 # K, gas and surface
p_before, p_after = 3e-6, 2e-6      # Torr
sticking = 0.05
site_density = 1.9e19               # 1/m^2
prefactor = 1e13                    # 1/s
energy = 0.95                       # eV per molecule, at working coverage
repulsion = 0.05                    # eV, fall of energy per unit coverage
hop_barrier = 0.2                   # eV
pump_speed, volume = 0.1, 0.01      # m^3/s and m^3
mass = 2 * (const.m_p + const.m_e)  # hydrogen molecule
k_ev = const.k / const.e            # eV/K


def gas_flux(p_torr, temp):
    return p_torr * const.torr / np.sqrt(2 * np.pi * mass * const.k * temp)


def surface_rates(p_torr, temp, e_des):
    a = 2 * sticking * gas_flux(p_torr, temp) / site_density
    d = 2 * prefactor * np.exp(-e_des / (k_ev * temp))
    return a, d


def relaxation(p_torr, temp, e_des):
    a, d = surface_rates(p_torr, temp, e_des)
    return measured_rate(pair_kinetics(a, d), 1 / (a + d))[1]


# flux from the Maxwell distribution by quadrature
gas_density = p_after * const.torr / (const.k * temperature)
v_unit = np.sqrt(const.k * temperature / mass)
mean_normal = v_unit * quad(lambda s: s * np.exp(-s * s / 2)
                            / np.sqrt(2 * np.pi), 0, 12)[0]
flux = gas_flux(p_after, temperature)
assert abs(gas_density * mean_normal / flux - 1) < 1e-8

a, d = surface_rates(p_after, temperature, energy)
k = 2 * np.sqrt(a * d)
x_eq = equilibrium(a, d)
x_start = equilibrium(*surface_rates(p_before, temperature, energy))
u0 = x_start - x_eq
k_measured = relaxation(p_after, temperature, energy)
assert abs(k_measured / k - 1) < 1e-3
pressure_factor = relaxation(4 * p_after, temperature, energy) / k_measured
assert abs(pressure_factor - 2) < 2e-3

step_times = np.array([1.0, 2.0, 4.0])
step_full = integrate(pair_kinetics(a, d), x_start, step_times) - x_eq
step_linear = u0 * np.exp(-k * step_times)
assert np.max(np.abs(step_full - deviation(a, d, u0, step_times))) < 1e-9

# filling of a clean surface to 95 percent of equilibrium coverage
t95 = brentq(lambda t: deviation(a, d, -x_eq, t) + 0.05 * x_eq, 0, 20 / k)
assert abs(integrate(pair_kinetics(a, d), 0.0, [t95])[0] / x_eq - 0.95) < 1e-7
t95_linear = np.log(20) / k
late_factor = 1 / (1 + (a - d) * x_eq / k)
late_time = 8 / k
late_u = integrate(pair_kinetics(a, d), 0.0, [late_time])[0] - x_eq
assert abs(late_u / (-x_eq * np.exp(-8)) / late_factor - 1) < 2e-3

# adatom repulsion, with d fixed at its value at equilibrium coverage
beta_w = repulsion / (k_ev * temperature)
repelling = lambda x: a * (1 - x)**2 - d * np.exp(beta_w * (x - x_eq)) * x**2
k_repelling = measured_rate(repelling, 1 / (a + d))[1]
repulsion_factor = 1 + beta_w * x_eq * (1 - x_eq) / 2
assert abs(k_repelling / k / repulsion_factor - 1) < 1e-3


# pressure feedback: q is pressure divided by its set value
def feedback(area):
    uptake = site_density * area / (2 * gas_density * volume)

    def flow(state):
        x, q = state
        net = a * q * (1 - x)**2 - d * x**2
        return np.array([net, pump_speed / volume * (1 - q) - uptake * net])

    point, h = np.array([x_eq, 1.0]), 1e-5
    jacobian = np.column_stack([(flow(point + h * e) - flow(point - h * e))
                                / (2 * h) for e in np.eye(2)])
    slow = np.min(-np.linalg.eigvals(jacobian).real)
    eps = sticking * (1 - x_eq)**2 * mean_normal * area / pump_speed
    # leading error of the estimate is (k V/S) eps/(1+eps)^2
    allowed = 2 * k * volume / pump_speed * eps / (1 + eps)**2
    assert abs(slow * (1 + eps) / k - 1) < allowed
    return eps, slow


eps_small, k_small = feedback(1e-4)
wafer_area = np.pi * 0.15**2
eps_wafer, k_wafer = feedback(wafer_area)

hop_rate = prefactor * np.exp(-hop_barrier / (k_ev * temperature))
assert hop_rate > 1e3 * max(a, d)
warm_factor = relaxation(p_after, temperature + 1, energy) / k_measured
slope = energy / (2 * k_ev * temperature**2) - 1 / (4 * temperature)
assert abs(np.log(warm_factor) / slope - 1) < 0.02   # finite step of 1 K
energy_factor = relaxation(p_after, temperature, energy - 0.05) / k_measured

# ---- printed numbers
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {k_ev * temperature:.5f} eV")
print(f"pressure before and after step: {p_before:.1e}, {p_after:.1e} Torr")
print(f"sticking probability, clean surface: {sticking:.2f}")
print(f"site density: {site_density * 1e-4:.2e} 1/cm2")
print(f"desorption energy: {energy:.2f} eV")
print(f"prefactor for desorption and hopping: {prefactor:.1e} 1/s")
print(f"gas flux after step: {flux * 1e-4:.3e} 1/(cm2 s)")
print(f"adsorption rate a: {a:.4f} 1/s")
print(f"desorption rate d: {d:.4f} 1/s")
print(f"equilibrium coverage before step: {x_start:.4f}")
print(f"equilibrium coverage after step: {x_eq:.4f}")
print(f"relaxation rate k, formula: {k:.4f} 1/s")
print(f"relaxation rate, integrated equation: {k_measured:.4f} 1/s")
print(f"relaxation time 1/k: {1 / k:.3f} s")
print(f"sum a+d, first-order rate: {a + d:.4f} 1/s")
print(f"rate factor for fourfold pressure: {pressure_factor:.4f}")
print(f"start deviation u0: {u0:.5f}")
print(f"nonlinearity (a-d)u0/k: {(a - d) * u0 / k:.4f}")
for t, full, linear in zip(step_times, step_full, step_linear):
    print(f"deviation at {t:.0f} s, full and linear: {full:.5f}, {linear:.5f}")
print(f"clean start, time to 95% of equilibrium: {t95:.3f} s")
print(f"same time from linear law: {t95_linear:.3f} s")
print(f"clean start, late amplitude over linear: {late_factor:.4f}")
print(f"repulsion energy w: {repulsion:.2f} eV")
print(f"rate factor from repulsion: {k_repelling / k:.4f}")
print(f"hopping barrier: {hop_barrier:.2f} eV")
print(f"hopping rate: {hop_rate:.2e} 1/s")
print(f"hopping rate over larger of a, d: {hop_rate / max(a, d):.2e}")
print(f"pump speed: {pump_speed * 1e3:.0f} L/s")
print(f"chamber volume: {volume * 1e3:.0f} L")
print(f"feedback eps, 1 cm2 sample: {eps_small:.4f}")
print(f"slow rate with feedback, 1 cm2: {k_small:.4f} 1/s")
print(f"area of 300 mm wafer, one face: {wafer_area * 1e4:.1f} cm2")
print(f"feedback eps, 300 mm wafer: {eps_wafer:.3f}")
print(f"slow rate with feedback, wafer: {k_wafer:.4f} 1/s")
print(f"rate factor for 1 K warmer: {warm_factor:.4f}")
print(f"rate factor for energy lower by 0.05 eV: {energy_factor:.3f}")
print(f"master equation test rates a, d: {a_test:.1f}, {d_test:.1f} 1/s")
print(f"mean-field k for these: {k_test:.4f} 1/s")
print(f"slowest rate, 400 mixed sites: {gap_400:.5f} 1/s")
print(f"slowest rate, 800 mixed sites: {gap_800:.5f} 1/s")
print(f"ring of {ring_size}, rate over mixed, hop 1 1/s: {ring_ratio[1.0]:.4f}")
print(f"ring of {ring_size}, same, hop 1000 1/s: {ring_ratio[1e3]:.4f}")
print(f"ring of {ring_size}, disconnected sets, no hops: {frozen_sets}")
print("no test failed")
```

Printed output:

```
temperature: 360 K
thermal energy: 0.03102 eV
pressure before and after step: 3.0e-06, 2.0e-06 Torr
sticking probability, clean surface: 0.05
site density: 1.90e+15 1/cm2
desorption energy: 0.95 eV
prefactor for desorption and hopping: 1.0e+13 1/s
gas flux after step: 2.608e+15 1/(cm2 s)
adsorption rate a: 0.1373 1/s
desorption rate d: 1.0037 1/s
equilibrium coverage before step: 0.3117
equilibrium coverage after step: 0.2700
relaxation rate k, formula: 0.7424 1/s
relaxation rate, integrated equation: 0.7424 1/s
relaxation time 1/k: 1.347 s
sum a+d, first-order rate: 1.1410 1/s
rate factor for fourfold pressure: 2.0000
start deviation u0: 0.04176
nonlinearity (a-d)u0/k: -0.0487
deviation at 1 s, full and linear: 0.01938, 0.01988
deviation at 2 s, full and linear: 0.00912, 0.00946
deviation at 4 s, full and linear: 0.00205, 0.00214
clean start, time to 95% of equilibrium: 4.524 s
same time from linear law: 4.035 s
clean start, late amplitude over linear: 1.4601
repulsion energy w: 0.05 eV
rate factor from repulsion: 1.1589
hopping barrier: 0.20 eV
hopping rate: 1.59e+10 1/s
hopping rate over larger of a, d: 1.58e+10
pump speed: 100 L/s
chamber volume: 10 L
feedback eps, 1 cm2 sample: 0.0130
slow rate with feedback, 1 cm2: 0.7321 1/s
area of 300 mm wafer, one face: 706.9 cm2
feedback eps, 300 mm wafer: 9.157
slow rate with feedback, wafer: 0.0726 1/s
rate factor for 1 K warmer: 1.0426
rate factor for energy lower by 0.05 eV: 2.239
master equation test rates a, d: 2.0, 0.5 1/s
mean-field k for these: 2.0000 1/s
slowest rate, 400 mixed sites: 1.99874 1/s
slowest rate, 800 mixed sites: 1.99937 1/s
ring of 8, rate over mixed, hop 1 1/s: 0.7379
ring of 8, same, hop 1000 1/s: 0.9998
ring of 8, disconnected sets, no hops: 9
no test failed
```
